# Why breakdown leakage can corrupt a floating node but spare static logic: a numerical check

```python
# RESULT UNDER TEST
# A node obeys C dV/dt = I_R(V) - I_L(V).  With a strong enough pull-up I_R it
# rests near V_DD; with I_R = 0 it reaches the threshold V_M after
#     t = integral from V_M to V_DD of C dV / I_L(V),
# which is C*(V_DD - V_M)/I_L only when the leak is constant.
# Symbols: C node capacitance, V node voltage, V_DD supply, V_M reading
# threshold, V_T transistor threshold, k square-law coefficient,
# I_L = I_0 (V/V_DD)^p breakdown leak to ground.  SI units inside.
import numpy as np
from scipy.constants import e, k as k_B, epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

V_DD, V_M, V_T = 1.2, 0.6, 0.35
C = 5e-15
k_drive = 0.25e-3
I_0, p = 5e-6, 3
t_hold = 10e-9
overdrive = V_DD - V_T


def leak(v, i0=I_0, power=p):
    return i0 * (v / V_DD) ** power


def pull_up(v, k):
    u = V_DD - v
    if u < overdrive:
        return k * (overdrive * u - u * u / 2)
    return k * overdrive**2 / 2


def simulate(k, t_end, i0=I_0, power=p):
    """Integrate the node from V_DD; return (crossing time or inf, solution).
    The integration variable is time in ns."""
    def rate(t, y):
        return [(pull_up(y[0], k) - leak(y[0], i0, power)) / C * 1e-9]

    def crossing(t, y):
        return y[0] - V_M
    crossing.terminal = True
    crossing.direction = -1
    sol = solve_ivp(rate, (0, t_end * 1e9), [V_DD], method="LSODA",
                    rtol=1e-9, atol=1e-11, events=crossing,
                    dense_output=True)
    assert sol.success
    t_cross = sol.t_events[0][0] * 1e-9 if len(sol.t_events[0]) else np.inf
    return t_cross, sol


def retention(i0=I_0, power=p, v_end=V_M, cap=C):
    if power == 1:
        return cap * V_DD / i0 * np.log(V_DD / v_end)
    return (cap * V_DD / i0 * ((V_DD / v_end) ** (power - 1) - 1)
            / (power - 1))


def rest_level(k):
    return brentq(lambda v: pull_up(v, k) - leak(v), V_M, V_DD)


print(f"supply {V_DD} V, reading threshold {V_M} V, V_T {V_T} V")
print(f"node capacitance {C*1e15:.1f} fF, hold time {t_hold*1e9:.0f} ns")
print(f"driver coefficient k {k_drive*1e6:.0f} uA/V^2")
print(f"leak at V_DD {I_0*1e6:.1f} uA, exponent p {p}")
print(f"leak at V_M {leak(V_M)*1e6:.3f} uA")

# Static node: time-dependent droop and final rest level
g_drive = k_drive * overdrive
g_leak = p * I_0 / V_DD
G = g_drive + g_leak
t_static, sol_static = simulate(k_drive, t_hold)
t_float, sol_float = simulate(0.0, t_hold)
assert np.isinf(t_static)
v_rest = rest_level(k_drive)
assert abs(sol_static.y[0, -1] - v_rest) < 1e-6
# 3 percent: the law is linear, the simulated transistor and leak are not
assert abs((V_DD - v_rest) / (I_0 / G) - 1) < 0.03
print(f"driver conductance {g_drive*1e6:.1f} uS, leak slope "
      f"{g_leak*1e6:.1f} uS, G {G*1e6:.1f} uS")
print(f"static settling time C/G {C/G*1e12:.1f} ps")
print(f"static droop: linear law {I_0/G*1e3:.2f} mV, "
      f"full model {(V_DD-v_rest)*1e3:.2f} mV")
for t in (1e-12, 20e-12, 100e-12, 1e-9):
    d_static = V_DD - sol_static.sol(t * 1e9)[0]
    d_float = V_DD - sol_float.sol(t * 1e9)[0]
    law = I_0 / G * (1 - np.exp(-G * t / C))
    assert abs(d_static / law - 1) < 0.03
    print(f"  t {t*1e12:6.0f} ps: droop static {d_static*1e3:6.2f} mV "
          f"(law {law*1e3:6.2f}), floating {d_float*1e3:7.2f} mV")

# Cost to the static gate: power and delay of the rising edge
def rise_time(i0):
    return quad(lambda v: C / (pull_up(v, k_drive) - leak(v, i0)),
                0, V_M, points=[V_T])[0]


delay_0, delay_1 = rise_time(0.0), rise_time(I_0)
assert 0 < delay_1 / delay_0 - 1 < 0.01
print(f"static power cost at most {V_DD*I_0*1e6:.1f} uW; rise to V_M "
      f"{delay_0*1e12:.2f} ps, slower by {100*(delay_1/delay_0-1):.2f} %")

# Floating node: formula against circuit integration for several exponents
simple = C * (V_DD - V_M) / I_0
print(f"charge to lose {C*(V_DD-V_M)*1e15:.2f} fC")
print(f"C*margin/I with I at V_DD {simple*1e9:.2f} ns, "
      f"with I at V_M {C*(V_DD-V_M)/leak(V_M)*1e9:.2f} ns")
for power in (0, 1, 3, 5):
    t_ode, _ = simulate(0.0, 50e-9, power=power)
    t_law = retention(power=power)
    assert abs(t_ode / t_law - 1) < 1e-4
    upper = C * (V_DD - V_M) / leak(V_M, power=power)
    assert simple * (1 - 1e-6) <= t_ode <= upper * (1 + 1e-6)
    print(f"  p {power}: retention formula {t_law*1e9:.3f} ns, "
          f"integrated {t_ode*1e9:.3f} ns")
t_ret = retention()
assert t_float < t_hold
print(f"harmonic-mean leak {C*(V_DD-V_M)/t_ret*1e6:.3f} uA")

# Independent count: mean waiting time e/I for each electron that arrives
n_electrons = int(round(C * (V_DD - V_M) / e))
waits = e / leak(V_DD - np.arange(n_electrons) * e / C)
assert abs(waits.sum() / t_ret - 1) < 1e-3
spread = np.sqrt((waits**2).sum())
print(f"electrons to gain {n_electrons}, summed waits "
      f"{waits.sum()*1e9:.3f} ns, random spread {spread*1e9:.3f} ns")

# Leakage window: limits tested by simulation 5 percent on either side
I_dynamic = I_0 * t_ret / t_hold
I_static = pull_up(V_M, k_drive) * (V_DD / V_M) ** p
assert simulate(0.0, t_hold, i0=0.95 * I_dynamic)[0] == np.inf
assert simulate(0.0, t_hold, i0=1.05 * I_dynamic)[0] < t_hold
assert simulate(k_drive, 100e-9, i0=0.95 * I_static)[0] == np.inf
assert simulate(k_drive, 100e-9, i0=1.05 * I_static)[0] < 100e-9
assert I_dynamic < I_0 < I_static
print(f"driver current at V_M {pull_up(V_M, k_drive)*1e6:.1f} uA")
print(f"critical leak at V_DD: floating {I_dynamic*1e6:.2f} uA, "
      f"static {I_static*1e6:.0f} uA, ratio {I_static/I_dynamic:.0f}")

# Cause: restore current alone, same leak, and the node survives
k_min = leak(V_M) / pull_up(V_M, 1.0)
assert simulate(0.95 * k_min, 1e-6)[0] < 1e-6
assert simulate(1.05 * k_min, 1e-6)[0] == np.inf
k_keeper = k_drive / 20
t_keep, sol_keep = simulate(k_keeper, 1e-6)
v_keep = rest_level(k_keeper)
assert np.isinf(t_keep) and abs(sol_keep.y[0, -1] - v_keep) < 1e-6
print(f"smallest saving pull-up {100*k_min/k_drive:.2f} % of driver k")
print(f"pull-up of {100*k_keeper/k_drive:.0f} % of driver k: "
      f"node rests at {v_keep:.3f} V")

# Sizes of neglected effects (rough device values)
t_ox, length, width_n, width_p = 2e-9, 0.13e-6, 0.5e-6, 1.0e-6
J_fresh = 0.1e4          # A/m^2, fresh-oxide tunnelling at V_DD
I_off = 1e-9             # A, off-current of the pull-down at 300 K
T_room, T_hot = 300.0, 383.0
ideality, vt_slope = 1.4, 0.8e-3
overlap = 0.3e-9         # F/m, gate-drain overlap per width
I_tunnel = J_fresh * length * width_n
V_T_hot = V_T - vt_slope * (T_hot - T_room)
hot_factor = (T_hot / T_room) ** 2 * np.exp(
    e * V_T / (ideality * k_B * T_room)
    - e * V_T_hot / (ideality * k_B * T_hot))
I_off_hot = I_off * hot_factor
t_fresh = C * (V_DD - V_M) / (I_off + I_tunnel)
t_fresh_hot = C * (V_DD - V_M) / (I_off_hot + I_tunnel)
assert t_fresh_hot > t_hold
print(f"oxide {t_ox*1e9:.0f} nm, gate length {length*1e6:.2f} um, widths "
      f"n {width_n*1e6:.1f} um, p {width_p*1e6:.1f} um")
print(f"fresh tunnelling {J_fresh/1e4:.1f} A/cm2 gives "
      f"{I_tunnel*1e9:.3f} nA; off-current {I_off*1e9:.1f} nA at "
      f"{T_room:.0f} K, {I_off_hot*1e9:.0f} nA at {T_hot:.0f} K")
print(f"hot estimate uses ideality {ideality}, V_T slope "
      f"{vt_slope*1e3:.1f} mV/K")
print(f"retention before breakdown {t_fresh*1e9:.0f} ns at {T_room:.0f} K, "
      f"{t_fresh_hot*1e9:.0f} ns at {T_hot:.0f} K")
print(f"hot off-current / breakdown leak at V_M "
      f"{100*I_off_hot/leak(V_M):.1f} %")
C_p = 3.9 * epsilon_0 / t_ox * length * width_p
t_less = retention(v_end=V_DD - V_T, cap=C_p)
C_gd = overlap * (width_n + width_p)
print(f"receiver pMOS channel {C_p*1e15:.2f} fF absent above "
      f"{V_DD-V_T:.2f} V: this range alone shortens retention by {t_less*1e9:.2f} ns")
for power in (3, 5):
    t_more = C_gd * (V_DD / 2) / leak(V_M, power=power)
    longest = retention(power=power) + t_more
    assert longest < t_hold
    print(f"output feedback via overlap alone, {C_gd*1e15:.2f} fF, p {power}: longer by up "
          f"to {t_more*1e9:.2f} ns, total {longest*1e9:.2f} ns")
print(f"thermal noise sqrt(kT/C) {np.sqrt(k_B*T_room/C)*1e3:.2f} mV")
print("PASS")
```

It prints:

```
supply 1.2 V, reading threshold 0.6 V, V_T 0.35 V
node capacitance 5.0 fF, hold time 10 ns
driver coefficient k 250 uA/V^2
leak at V_DD 5.0 uA, exponent p 3
leak at V_M 0.625 uA
driver conductance 212.5 uS, leak slope 12.5 uS, G 225.0 uS
static settling time C/G 22.2 ps
static droop: linear law 22.22 mV, full model 22.53 mV
  t      1 ps: droop static   0.98 mV (law   0.98), floating    1.00 mV
  t     20 ps: droop static  13.22 mV (law  13.19), floating   19.51 mV
  t    100 ps: droop static  22.25 mV (law  21.98), floating   89.02 mV
  t   1000 ps: droop static  22.53 mV (law  22.22), floating  465.15 mV
static power cost at most 6.0 uW; rise to V_M 33.64 ps, slower by 0.18 %
charge to lose 3.00 fC
C*margin/I with I at V_DD 0.60 ns, with I at V_M 4.80 ns
  p 0: retention formula 0.600 ns, integrated 0.600 ns
  p 1: retention formula 0.832 ns, integrated 0.832 ns
  p 3: retention formula 1.800 ns, integrated 1.800 ns
  p 5: retention formula 4.500 ns, integrated 4.500 ns
harmonic-mean leak 1.667 uA
electrons to gain 18725, summed waits 1.800 ns, random spread 0.015 ns
driver current at V_M 82.5 uA
critical leak at V_DD: floating 0.90 uA, static 660 uA, ratio 733
smallest saving pull-up 0.76 % of driver k
pull-up of 5 % of driver k: node rests at 0.936 V
oxide 2 nm, gate length 0.13 um, widths n 0.5 um, p 1.0 um
fresh tunnelling 0.1 A/cm2 gives 0.065 nA; off-current 1.0 nA at 300 K, 56 nA at 383 K
hot estimate uses ideality 1.4, V_T slope 0.8 mV/K
retention before breakdown 2817 ns at 300 K, 54 ns at 383 K
hot off-current / breakdown leak at V_M 8.9 %
receiver pMOS channel 2.24 fF absent above 0.85 V: this range alone shortens retention by 0.27 ns
output feedback via overlap alone, 0.45 fF, p 3: longer by up to 0.43 ns, total 2.23 ns
output feedback via overlap alone, 0.45 fF, p 5: longer by up to 1.73 ns, total 6.23 ns
thermal noise sqrt(kT/C) 0.91 mV
PASS
```
